# Growth rate of Ga2O3 in molecular-beam epitaxy with suboxide loss

A beam of gallium atoms and a beam of active oxygen, that is, oxygen able to oxidise gallium at the surface, meet on a heated substrate and form a film of Ga$_2$O$_3$. Gallium can also form the suboxide Ga$_2$O, which is volatile at growth temperature. This problem asks how fast the film grows when there is more gallium than the film can use.

Let $G$ and $O$ be the fluxes of gallium atoms and of active oxygen atoms that reach the surface and stick, in atoms per area and time. Oxygen is counted in atoms, whatever species carries it. Let $R$ be the net number of Ga$_2$O$_3$ formula units added to the film, and $D$ the number of Ga$_2$O molecules that desorb, both per area and time. The surface is uniform and in a steady state: the amounts of Ga, O and Ga$_2$O in the adsorbed layer are constant, while the film may grow or shrink.

**(a) The oxide forms in two steps, with Ga$_2$O as the intermediate. Balance both reactions. Then write the balances of gallium and oxygen, assuming that gallium leaves the surface only as Ga$_2$O and oxygen leaves only in Ga$_2$O.**

*Solution.* The first step makes the suboxide, and the second oxidises it further:

$$2\,\mathrm{Ga}+\mathrm{O}\to\mathrm{Ga_2O},\qquad \mathrm{Ga_2O}+2\,\mathrm{O}\to\mathrm{Ga_2O_3}.$$

Their sum is $2\,\mathrm{Ga}+3\,\mathrm{O}\to\mathrm{Ga_2O_3}$. A suboxide molecule has two possible fates: it takes up two more oxygen atoms and joins the film, or it desorbs.

Since the adsorbed layer does not change, every arriving atom is matched by one that enters the film or leaves. A formula unit of the film holds two gallium and three oxygen atoms; a desorbing molecule holds two gallium atoms and one oxygen atom. Hence

$$G=2R+2D,\qquad O=3R+D.$$

These equations count atoms and contain no physical constant, so they hold in atomic units as in any other consistent units.

**(b) Solve for $R$ and $D$.**

*Solution.* The gallium balance, divided by two, gives $D=G/2-R$. Insert this in the oxygen balance:

$$O=3R+\frac G2-R=2R+\frac G2 .$$

Subtracting $G/2$ and dividing by two gives

$$R=\frac12\left(O-\frac G2\right)=\frac{2O-G}{4}.$$

The desorption rate follows by putting this back:

$$D=\frac G2-\frac{2O-G}{4}=\frac{2G-2O+G}{4}=\frac{3G-2O}{4}.$$

No rate constant appears. Two elements are shared between two products, and this fixes both rates. Temperature enters through the assumptions: it decides whether Ga$_2$O desorbs readily and whether other losses are small.

**(c) For which $G$, at fixed $O$, does this solution describe growth? What happens at smaller $G$?**

*Solution.* No Ga$_2$O arrives from outside, so $D\ge0$, which requires $3G\ge2O$. Growth requires $R\ge0$, hence $G\le2O$. The range is

$$\frac{2O}{3}\le G\le 2O .$$

At the lower end the beams have the composition of the film. Then $D=0$ and

$$R=\frac14\left(2O-\frac{2O}{3}\right)=\frac O3 ,$$

so every oxygen atom is built in. At the upper end $R=0$ and $D=(6O-2O)/4=O$: every oxygen atom leaves, and takes two gallium atoms with it.

For $G<2O/3$ the formula would give a negative $D$. The assumption that has failed is the one about oxygen: there is more of it than the gallium can bind, and the surplus must leave by itself, for instance as O$_2$. If the suboxide is oxidised before it can desorb, all gallium enters the film, and

$$R=\frac G2,\qquad \text{surplus oxygen}=O-\frac{3G}{2}.$$

The two branches meet at $G=2O/3$, where both give $O/3$. At fixed $O$ the growth rate therefore rises with slope $1/2$, peaks at $O/3$, and falls with slope $-1/4$.

**(d) Why does additional gallium reduce the growth rate, and why by one quarter of a formula unit per atom? What would happen if the excess left as gallium atoms instead?**

*Solution.* At fixed $O$ the solution gives

$$\frac{dR}{dG}=-\frac14,\qquad \frac{dD}{dG}=\frac34 .$$

Add four gallium atoms. The film then receives one formula unit less, which sets free two gallium and three oxygen atoms. The $4+2=6$ gallium atoms and the three oxygen atoms leave as exactly three Ga$_2$O molecules. The excess gallium needs oxygen in order to leave, and that oxygen is taken from the film.

Now suppose that no Ga$_2$O desorbs and the excess leaves as atoms, with flux $L_{\mathrm{Ga}}$. The balances become $G=2R+L_{\mathrm{Ga}}$ and $O=3R$. Then $R=O/3$ for every $G\ge2O/3$, and the growth rate stays on a plateau. The decline is thus due to the oxygen carried away by the suboxide; an excess of gallium alone does not cause it.

**(e) What happens for $G>2O$, first on an existing Ga$_2$O$_3$ film and then on a bare, inert substrate?**

*Solution.* On an existing film, gallium can take oxygen from the oxide:

$$4\,\mathrm{Ga}+\mathrm{Ga_2O_3}\to3\,\mathrm{Ga_2O}.$$

Both sides hold six gallium and three oxygen atoms. The balances of part (a) never used the sign of $R$, so they remain valid with $R$ as the net rate, provided that this reaction is fast enough to consume the surplus gallium. The film is then etched at the rate $(G-2O)/4$. With the oxygen shut off, $R=-G/4$, in agreement with the four gallium atoms that the reaction spends on each formula unit.

On a bare substrate there is no oxide to consume, and $R$ cannot stay negative. Some gallium must leave by another route. With an atomic loss $L_{\mathrm{Ga}}$ the balances read $G=2R+2D+L_{\mathrm{Ga}}$ and $O=3R+D$. Inserting $D=O-3R$ in the first gives

$$L_{\mathrm{Ga}}=G-2R-2(O-3R)=G-2O+4R .$$

If the surplus gallium reduces any oxide that forms, no film survives. Then $R=0$, $D=O$, and $G-2O$ gallium atoms per area and time evaporate. If they cannot evaporate fast enough, they collect as metal and there is no steady state.

**(f) Let $L_{\mathrm{Ga}}$ gallium atoms leave as atoms and $L_{\mathrm O}$ oxygen atoms leave otherwise than in Ga$_2$O, per area and time. Correct $R$ for these losses. How sensitive is the loss-free $R$ to errors in the two fluxes?**

*Solution.* Atoms lost in these ways take no part in the balances of part (a), so $G$ is replaced by $G-L_{\mathrm{Ga}}$ and $O$ by $O-L_{\mathrm O}$:

$$R=\frac{2(O-L_{\mathrm O})-(G-L_{\mathrm{Ga}})}{4}
=\frac{2O-G}{4}+\frac{L_{\mathrm{Ga}}}{4}-\frac{L_{\mathrm O}}{2}.$$

The same replacement in $D$ gives

$$D=\frac{3G-2O}{4}-\frac{3L_{\mathrm{Ga}}}{4}+\frac{L_{\mathrm O}}{2}.$$

At a given oxygen loss, evaporation of gallium atoms helps growth on this branch, because those atoms take no oxygen with them. At a given gallium loss, loss of oxygen hurts it.

For the sensitivities, differentiate $\ln R=\ln(2O-G)-\ln4$:

$$\frac{\partial\ln R}{\partial\ln G}=-\frac{G}{2O-G},\qquad
\frac{\partial\ln R}{\partial\ln O}=\frac{2O}{2O-G}.$$

Their sum is one, since scaling both fluxes by a common factor scales $R$ by the same factor. Each of them diverges as $G\to2O$: near the end of growth, a small relative error in a flux becomes a large relative error in the rate.

**(g) Test these results with a surface model whose reactions have finite speed.**

*Solution.* Let $g$, $o$ and $s$ be the adsorbed amounts of Ga, O and Ga$_2$O per area, and $f$ the number of Ga$_2$O$_3$ units in the film per area. The two oxidation steps are given the rates $v_1=k\,g\,o$ and $v_2=k\,s\,o$, and etching the rate $v_3=\kappa\,g\,f/(f+f_0)$, which vanishes when no film is left. These mean-field rate laws are a choice made for the test. They set no limit on the coverage, and some of the runs below settle far beyond one monolayer (about 10 per nm$^2$), for instance $o\approx1500$ nm$^{-2}$ at $G=1$ and $g=20$ to $40$ nm$^{-2}$ on the plateau. The runs therefore test the balances and the existence of a steady state, not the state of a real surface. With loss constants $\gamma$, $a$ and $b$ for Ga$_2$O, Ga and O,

$$\dot g=G-2v_1-4v_3-a g,$$
$$\dot o=O-v_1-2v_2-b o,$$
$$\dot s=v_1+3v_3-v_2-\gamma s,\qquad \dot f=v_2-v_3 .$$

In the steady state $\dot g=\dot o=0$. Twice the oxygen equation minus the gallium equation gives

$$2O-G=4(v_2-v_3)+2bo-ag .$$

With $R=v_2-v_3$, $L_{\mathrm O}=bo$ and $L_{\mathrm{Ga}}=ag$, this is the corrected formula of part (f). What the algebra leaves open is whether the layer reaches a steady state, and whether the losses are then small on the expected branch. Integration in time answers this.

The constants are $k=10^4$ nm$^2$/s, $\kappa=0.1$, $\gamma=1$, $a=10^{-5}$ and $b=10^{-3}$ per second, and $f_0=0.1$ nm$^{-2}$. The run starts with a clean surface on a film of $10^4$ units per nm$^2$, and $R$ is read from the change of $f$ between $10^4$ and $2\times10^4$ s. All fluxes and rates below are in nm$^{-2}$ s$^{-1}$, with $O=3$ unless another value is given.

- For $G=1,2,\dots,7$ the model agrees with the formulas for $R$ and $D$ within the required 0.002. At $G=1$, on the oxygen-rich branch, $R=0.5000$; at $G=4$ it is again 0.5000; at $G=7$ the film is etched, with $R=-0.2500$.
- At the corner $G=2$ the model gives $R=0.9998$ and $D=0.0002$ instead of 1 and 0. An oxygen loss $L_{\mathrm O}$ of about 0.00045 accounts for both, since it lowers $R$ and raises $D$ by $L_{\mathrm O}/2$.
- For $G=3,4,5$, with $\gamma=0.3$ or 3 per second and etching on or off, the largest deviation of $R$ is $1.9\times10^{-4}$.
- With $G=2$ and $O=0$ on a film of $2\times10^4$ units per nm$^2$, $R=-0.5000$, as $-G/4$ requires.
- With $G=7$, no initial film and $a=0.01$ per second, the film does not grow and 1.000 gallium atoms evaporate, equal to $G-2O$; this takes $g=100$ nm$^{-2}$. The outcome depends on evaporation being slow against etching: with $a=0.3$ per second the film grows, at $R\approx0.16$, although $G>2O$.
- With Ga$_2$O desorption and etching switched off and $a=0.1$ per second, $R=1.0000$ at both $G=4$ and $G=6$. This is the plateau $O/3$ of part (d).
- With $G=4$, $a=0.05$ and $b=5000$ per second, the losses are $L_{\mathrm{Ga}}=0.1442$ and $L_{\mathrm O}=0.2343$. The model and the corrected formula both give $R=0.4189$, well below the loss-free 0.500.
- The sharp peak needs oxygen loss and suboxide desorption to be slow against oxidation; the constants above give $b\gamma/k=10^{-7}$ nm$^{-2}$ s$^{-1}$. With $b=5000$ per second and the other constants unchanged, the peak falls to $R\approx0.61$ near $G=2.3$, $R$ is 0.385 at $G=1$ and 0.56 at $G=3$, and the unused share $L_{\mathrm O}/O$ drops from 27% at $G=2$ to 5% at $G=5$.

**(h) Take $O=3.0$ and $G=3.0$ nm$^{-2}$ s$^{-1}$, a substrate at 973 K, and 19 formula units per nm$^3$ of film. Find the growth rate and the use made of each beam, and estimate what the simple formula neglects.**

*Solution.* The allowed range runs from $G=2$ to $G=6$, so the example lies on the gallium-rich branch. The rates are

$$R=\frac{2(3.0)-3.0}{4}=0.750,\qquad D=\frac{3(3.0)-2(3.0)}{4}=0.750$$

in nm$^{-2}$ s$^{-1}$. Dividing $R$ by the number density gives a thickness per second, and 60 s make a minute:

$$\frac{0.750\times60}{19}\ \text{nm/min}=2.37\ \text{nm/min}=0.395\ \text{Å/s}.$$

The film takes $2R/G=50\%$ of the gallium and $3R/O=75\%$ of the oxygen. The largest rate at this oxygen flux, at $G=2$, is 3.16 nm/min. A rate of 1.58 nm/min occurs twice, at $G=1$ and at $G=4$; in the second case three quarters of the gallium is lost as suboxide. A measured growth rate alone therefore does not tell on which side of the peak a run lies.

At $G=O$ the sensitivities are $-1$ and $+2$: one per cent more gallium lowers the rate by 1%, and one per cent more oxygen raises it by 2%.

*Evaporation of gallium atoms.* If the adsorbed gallium is no more volatile than liquid gallium at the same temperature, its evaporation is bounded by

$$L_{\mathrm{Ga}}\le\frac{p}{\sqrt{2\pi m k_{\mathrm B}T}},$$

where $m$ is the mass of a gallium atom and $p$ the vapour pressure of the liquid. The result depends strongly on $p$. The value $3\times10^{-7}$ Torr used in the numerical output gives 0.40 nm$^{-2}$ s$^{-1}$, which would raise $R$ by $0.40/4=0.10$, or 13%. That pressure is on the low side, however: thermochemical data for liquid gallium give $1$ to $2\times10^{-6}$ Torr at 973 K, depending on the enthalpy of sublimation used, and the bound becomes about 1.4 to 2.7 nm$^{-2}$ s$^{-1}$. This is more than the whole gallium excess, $G-2O/3=1.0$ nm$^{-2}$ s$^{-1}$, so vapour pressure alone does not show that the loss is small. The atom balances still limit its effect: $R$ cannot exceed $O/3=1.0$ nm$^{-2}$ s$^{-1}$, which is 33% above the loss-free value. The actual loss depends on how much gallium is adsorbed and how strongly it is bound, and has to be measured.

*Loss of oxygen.* If 10% of the active oxygen leaves unused, an assumed figure, then $L_{\mathrm O}=0.30$ and $R$ falls by 0.15, or 20%.

*Thermal expansion.* With a rough linear coefficient of $7\times10^{-6}$ per kelvin, the volume of the oxide differs by 1.4% between 973 K and 300 K. This is the size of the error made by using a room-temperature density for the hot film.

*Crowding by the suboxide.* In the steady state the Ga$_2$O coverage is $s=D/\gamma$. Let $\gamma=\nu e^{-E/k_{\mathrm B}T}$, with an assumed attempt rate $\nu=10^{13}$ s$^{-1}$. Coverage below $s_{\max}=1$ nm$^{-2}$ requires $\gamma>D/s_{\max}$. Taking logarithms,

$$E<k_{\mathrm B}T\ln\frac{\nu s_{\max}}{D}=0.0838\ \text{eV}\times\ln\frac{10^{13}}{0.750}=2.53\ \text{eV}.$$

This is a condition for a dilute suboxide layer, not an estimate of the actual barrier. With a much higher barrier, or on a much colder substrate, Ga$_2$O would pile up and the picture of free desorption would fail.

*The real case.* The fluxes and the substrate temperature are round values chosen to illustrate growth of Ga$_2$O$_3$ by plasma-assisted molecular-beam epitaxy; the oxygen loss, the attempt rate and the coverage limit are assumptions. One assumption that needs checking is that all active oxygen is used. A plasma source delivers a mixture of species, and the part that oxidises gallium depends on the source and the surface. If $O$ is calibrated by growth under the same surface conditions, a constant unused fraction is already contained in it. The fraction need not be constant, however: in the model of part (g) with a large oxygen loss it changes several-fold with $G$. If $O$ is instead inferred from the source alone, an unaccounted loss of 10% moves the predicted 2.37 nm/min down by 20%. For choosing fluxes, the formula places the highest rate at $G=2O/3$, under the stated conditions of steady state, volatile Ga$_2$O and small other losses. A sharp peak also needs the suboxide to be oxidised before it desorbs whenever oxygen is left over. On a hot substrate this can fail, and the peak is then lower and rounded. Whether a given surface at 973 K meets the condition is not shown here. If much oxygen is still lost at that point, the peak can lie at larger $G$: with negligible evaporation of gallium atoms, the corrected formula makes $R$ rise with $G$ as long as each added gallium atom lowers $L_{\mathrm O}$ by more than half an atom. The numerical output below lists the main values used here.

## Computed results

```
active O flux = 3.0 /nm^2/s
substrate temperature = 973 K
film density = 19 formula units/nm^3
lowest G of the branch = 2.000 /nm^2/s
highest G with growth = 6.000 /nm^2/s
Table: fluxes and R, D in /nm^2/s; growth in nm/min
G | R formula | R model | D model | growth
1 | 0.500 | 0.5000 | 0.0000 | 1.58
2 | 1.000 | 0.9998 | 0.0002 | 3.16
3 | 0.750 | 0.7500 | 0.7500 | 2.37
4 | 0.500 | 0.5000 | 1.5000 | 1.58
5 | 0.250 | 0.2500 | 2.2500 | 0.79
6 | 0.000 | 0.0000 | 2.9999 | 0.00
7 | -0.250 | -0.2500 | 3.7499 | -0.79
largest gap, 12 other models = 1.9e-04 /nm^2/s
R model at G = 2, O = 0, on film = -0.5000 /nm^2/s
bare substrate, G = 7: |R| = 0.0000 /nm^2/s
bare substrate, G = 7: Ga atoms lost = 1.000 /nm^2/s
no Ga2O loss, G = 4: R model = 1.0000 /nm^2/s
no Ga2O loss, G = 6: R model = 1.0000 /nm^2/s
Model with extra losses, G = 4, all in /nm^2/s:
  Ga atoms lost = 0.1442, O atoms lost = 0.2343
  R model = 0.4189, R corrected = 0.4189
Main example: G = 3.0 /nm^2/s
R = 0.750 /nm^2/s, D = 0.750 /nm^2/s
growth rate = 2.37 nm/min = 0.395 angstrom/s
share of Ga built into film = 50 %
share of O built into film = 75 %
change of R per 1 % more G = -1.00 %
change of R per 1 % more O = 2.00 %
rough Ga vapour pressure = 3e-07 Torr
bound on Ga atom loss = 0.40 /nm^2/s
bound on its effect on R = +13 %
assumed loss of active O = 10 %
its effect on R = -20 %
rough linear expansion = 7e-06 /K
volume contraction to 300 K = 1.4 %
kT = 0.0838 eV, assumed attempt rate = 1e+13 /s
largest Ga2O desorption barrier = 2.53 eV
```
